# Cis stretch–stretch constant of WF₆ from its A1g and Eg wavenumbers: a numerical check

```python
"""
Result under test, for an octahedral molecule WF6:
    f_cis = m_F (2 pi c)^2 (nu_A1g^2 - nu_Eg^2) / 6
    f_r + f_trans = (F_A1g + 2 F_Eg) / 3,   F = m_F (2 pi c nu)^2
f_r     : stretch force constant of one W-F bond (N/m)
f_cis   : interaction constant of two bonds at 90 degrees (N/m)
f_trans : interaction constant of two bonds at 180 degrees (N/m)
nu      : wavenumber (1/cm);  m_F, m_W : atomic masses
Independent roads: a Cartesian Hessian of all seven atoms, and a
six-bond quantum model (Morse bonds, couplings bilinear in the bond
stretches) that gives one estimate of the harmonic error, not a bound:
another form of the coupling can give a larger error.
"""
import itertools
import numpy as np
from scipy import constants as sc

M_F = 18.998403 * sc.atomic_mass
M_W = 183.84 * sc.atomic_mass
NU_A, NU_E = 771.0, 677.0
WAVE = 2 * np.pi * sc.c * 100.0      # angular frequency per 1/cm

# bond directions; trans partners are adjacent in the list
DIRS = np.array([[1, 0, 0], [-1, 0, 0], [0, 1, 0],
                 [0, -1, 0], [0, 0, 1], [0, 0, -1]], float)
PAIRS = list(itertools.combinations(range(6), 2))
CIS = [p for p in PAIRS if abs(DIRS[p[0]] @ DIRS[p[1]]) < 0.5]
BREATHE = np.ones(6)
EG_1 = np.array([1, 1, -1, -1, 0, 0], float)
EG_2 = np.array([-1, -1, -1, -1, 2, 2], float)


def symmetry_constant(nu, mass=M_F):
    return mass * (WAVE * nu) ** 2


def extract(nu_a, nu_e, mass=M_F):
    big_a = symmetry_constant(nu_a, mass)
    big_e = symmetry_constant(nu_e, mass)
    return (big_a - big_e) / 6, (big_a + 2 * big_e) / 3


# ---------- road 1: Cartesian Hessian of the whole molecule ----------
def internals(flat):
    """Six bond lengths and twelve cis angles; bond length is 1."""
    xyz = flat.reshape(7, 3)
    bonds = xyz[1:] - xyz[0]
    lengths = np.linalg.norm(bonds, axis=1)
    angles = [np.arccos(bonds[i] @ bonds[j] / (lengths[i] * lengths[j]))
              for i, j in CIS]
    return np.concatenate([lengths, angles])


EQUILIBRIUM = np.vstack([np.zeros(3), DIRS]).ravel()
STEP = 1e-4
B_MATRIX = np.array([(internals(EQUILIBRIUM + STEP * e)
                      - internals(EQUILIBRIUM - STEP * e)) / (2 * STEP)
                     for e in np.eye(21)]).T


def cartesian_modes(f_r, f_cis, f_trans, m_w=M_W, f_bend=20.0, f_sb=5.0):
    """Wavenumbers of A1g, Eg and the upper T1u mode (1/cm)."""
    force = np.zeros((18, 18))
    force[:6, :6] = f_r * np.eye(6)
    for i, j in PAIRS:
        force[i, j] = force[j, i] = f_cis if (i, j) in CIS else f_trans
    for k, pair in enumerate(CIS):
        force[6 + k, 6 + k] = f_bend
        for i in pair:
            force[i, 6 + k] = force[6 + k, i] = f_sb
    root_mass = np.sqrt(np.repeat([m_w] + [M_F] * 6, 3))
    hess = B_MATRIX.T @ force @ B_MATRIX / np.outer(root_mass, root_mass)
    values, vectors = np.linalg.eigh(hess)
    top = values[-1]
    assert np.sum(np.abs(values) < 1e-6 * top) == 6
    assert np.sum(values > 1e-6 * top) == 15
    found = []
    for pattern in (BREATHE, EG_1, EG_2):
        v = np.concatenate([np.zeros(3), (pattern[:, None] * DIRS).ravel()])
        v /= np.linalg.norm(v)
        lam = v @ hess @ v
        # the fluorine-only pattern must be a true normal mode
        assert np.linalg.norm(hess @ v - lam * v) < 1e-6 * top
        found.append(np.sqrt(lam) / WAVE)
    assert abs(found[1] - found[2]) < 1e-3
    # upper T1u: mode with the largest antisymmetric stretch along z
    stretch = B_MATRIX[:6] @ (vectors / root_mass[:, None])
    k = np.argmax(np.abs(stretch[4] - stretch[5]))
    return found[0], found[1], np.sqrt(values[k]) / WAVE


f_cis, f_sum = extract(NU_A, NU_E)
assert abs(f_cis - 25) < 1

TRANS_TRIALS = (0.0, 50.0)
t1u = []
for f_t in TRANS_TRIALS:
    a, e, t = cartesian_modes(f_sum - f_t, f_cis, f_t)
    assert abs(a - NU_A) < 1e-3 and abs(e - NU_E) < 1e-3
    t1u.append(t)
assert abs(t1u[0] - t1u[1]) > 5

# f_cis and f_r + f_trans are recovered from a field with negative f_cis
a, e, _ = cartesian_modes(600.0, -40.0, 15.0)
recovered = extract(a, e)
assert np.allclose(recovered, (-40.0, 615.0), atol=1e-2)

# neither the central mass nor the bending field matters
a, e, _ = cartesian_modes(f_sum, f_cis, 0.0, 0.5 * M_W, 35.0, -8.0)
assert abs(a - NU_A) < 1e-3 and abs(e - NU_E) < 1e-3

# without cis interaction the two modes coincide, whatever f_trans is
a, e, _ = cartesian_modes(f_sum - 50.0, 0.0, 50.0)
assert abs(a - e) < 1e-3
nu_uncoupled = a


# ---------- road 2: six coupled Morse bonds, quantum mechanical ----------
def anharmonic_fundamentals(f_r, f_c, f_t, depth_ev, quanta):
    """A1g and Eg fundamentals (1/cm) in a basis of bond oscillators.

    For 5 eV wells and 6 quanta the second decimal is not converged:
    the values lie about 0.02 to 0.03 1/cm too high.
    """
    inverse_mass = 1 / M_F + 1 / M_W
    omega = np.sqrt(f_r * inverse_mass)
    width = np.sqrt(sc.hbar * inverse_mass / omega)
    depth = depth_ev * sc.e
    a_width = np.sqrt(f_r / (2 * depth)) * width
    size = quanta + 3
    lower = np.diag(np.sqrt(np.arange(1, size)), 1)
    q_op = (lower + lower.T) / np.sqrt(2)
    d_op = (lower - lower.T) / np.sqrt(2)
    kinetic = -0.5 * d_op @ d_op
    # Morse matrix elements by Gauss-Hermite quadrature
    x, w = np.polynomial.hermite.hermgauss(60)
    phi = np.zeros((size, x.size))
    phi[0] = np.pi ** -0.25
    phi[1] = np.sqrt(2) * x * phi[0]
    for n in range(2, size):
        phi[n] = np.sqrt(2 / n) * x * phi[n - 1] \
            - np.sqrt((n - 1) / n) * phi[n - 2]
    morse = depth / (sc.hbar * omega) * np.expm1(-a_width * x) ** 2
    one_bond = kinetic + (phi * (w * morse)) @ phi.T
    states = np.array([s for s in
                       itertools.product(range(quanta + 1), repeat=6)
                       if sum(s) <= quanta])
    same = [states[:, i][:, None] == states[:, i][None, :]
            for i in range(6)]

    def element(op, i):
        return op[np.ix_(states[:, i], states[:, i])]

    def others_equal(skip):
        mask = np.ones((len(states), len(states)), bool)
        for k in range(6):
            if k not in skip:
                mask &= same[k]
        return mask

    ham = np.zeros((len(states), len(states)))
    dipoles = [np.zeros_like(ham), np.zeros_like(ham)]
    for i in range(6):
        mask = others_equal((i,))
        ham += mask * element(one_bond, i)
        for target, pattern in zip(dipoles, (BREATHE, EG_1)):
            target += pattern[i] * mask * element(q_op, i)
    for i, j in PAIRS:
        mask = others_equal((i, j))
        cis = (i, j) in CIS
        ham += mask * ((f_c if cis else f_t) / f_r) \
            * element(q_op, i) * element(q_op, j)
        if not cis:
            ham += mask * (1 / (M_W * inverse_mass)) \
                * element(d_op, i) * element(d_op, j)
    assert np.allclose(ham, ham.T, atol=1e-9)
    energy, vec = np.linalg.eigh(ham)
    result = []
    for op in dipoles:
        strength = np.abs(vec.T @ (op @ vec[:, 0]))
        strength[0] = 0
        k = np.argmax(strength)
        result.append((energy[k] - energy[0]) * omega / WAVE)
    return result


DEPTH = 5.0
harmonic_limit = anharmonic_fundamentals(f_sum, f_cis, 0.0, 1e4, 6)
assert np.allclose(harmonic_limit, (NU_A, NU_E), atol=0.1)
small = anharmonic_fundamentals(f_sum, f_cis, 0.0, DEPTH, 5)
models = [anharmonic_fundamentals(f_sum - f_t, f_cis, f_t, DEPTH, 6)
          for f_t in TRANS_TRIALS]
f_small = extract(*small)[0]
f_models = [extract(*m)[0] for m in models]
assert abs(f_small - f_models[0]) < 0.1

# ---------- sizes of input errors ----------
corners = [extract(NU_A + s, NU_E + t)[0]
           for s in (-0.5, 0.5) for t in (-0.5, 0.5)]
rounding = max(abs(c - f_cis) for c in corners)
reduced = M_F * M_W / (M_F + M_W)
f_wrong_mass = extract(NU_A, NU_E, reduced)[0]

print(f"fluorine mass                      {M_F/sc.atomic_mass:.4f} u")
print(f"fluorine mass                      {M_F:.5e} kg")
print(f"tungsten mass                      {M_W/sc.atomic_mass:.2f} u")
print(f"A1g wavenumber (input)             {NU_A:.0f} 1/cm")
print(f"Eg wavenumber (input)              {NU_E:.0f} 1/cm")
print(f"A1g angular frequency              {WAVE*NU_A:.5e} rad/s")
print(f"Eg angular frequency               {WAVE*NU_E:.5e} rad/s")
print(f"F(A1g)                             {symmetry_constant(NU_A):.2f} N/m")
print(f"F(Eg)                              {symmetry_constant(NU_E):.2f} N/m")
print(f"F(A1g) - F(Eg)                     {6*f_cis:.2f} N/m")
print(f"f_cis                              {f_cis:.2f} N/m")
print(f"f_cis                              {f_cis/100:.3f} mdyn/angstrom")
print(f"f_r + f_trans                      {f_sum:.2f} N/m")
print(f"common wavenumber if f_cis = 0     {nu_uncoupled:.1f} 1/cm")
print(f"diatomic reduced mass              {reduced/sc.atomic_mass:.3f} u")
print(f"f_cis with that wrong mass         {f_wrong_mass:.2f} N/m")
print(f"worst rounding error of f_cis      {rounding:.2f} N/m")
print("Hessian test, negative f_cis put in -40 N/m:")
print(f"  f_cis recovered                  {recovered[0]:.3f} N/m")
print("Upper T1u mode, trial bend 20 and stretch-bend 5 N/m:")
for f_t, t in zip(TRANS_TRIALS, t1u):
    print(f"  f_trans = {f_t:4.0f} N/m: T1u          {t:.1f} 1/cm")
print(f"Morse depth per bond (rough)       {DEPTH:.1f} eV")
print(f"deep-well limit A1g, Eg            "
      f"{harmonic_limit[0]:.2f}, {harmonic_limit[1]:.2f} 1/cm")
for f_t, m, f in zip(TRANS_TRIALS, models, f_models):
    print(f"Morse model with f_trans = {f_t:.0f} N/m:")
    print(f"  A1g, Eg fundamentals             {m[0]:.2f}, {m[1]:.2f} 1/cm")
    print(f"  f_cis from these fundamentals    {f:.2f} N/m")
    print(f"  minus f_cis put in               {f - f_cis:+.2f} N/m")
print(f"basis shift of f_cis, 5 to 6 quanta {f_models[0]-f_small:+.4f} N/m")
print("checks complete")
```

It prints:

```
fluorine mass                      18.9984 u
fluorine mass                      3.15476e-26 kg
tungsten mass                      183.84 u
A1g wavenumber (input)             771 1/cm
Eg wavenumber (input)              677 1/cm
A1g angular frequency              1.45230e+14 rad/s
Eg angular frequency               1.27523e+14 rad/s
F(A1g)                             665.39 N/m
F(Eg)                              513.03 N/m
F(A1g) - F(Eg)                     152.36 N/m
f_cis                              25.39 N/m
f_cis                              0.254 mdyn/angstrom
f_r + f_trans                      563.82 N/m
common wavenumber if f_cis = 0     709.7 1/cm
diatomic reduced mass              17.219 u
f_cis with that wrong mass         23.01 N/m
worst rounding error of f_cis      0.27 N/m
Hessian test, negative f_cis put in -40 N/m:
  f_cis recovered                  -40.000 N/m
Upper T1u mode, trial bend 20 and stretch-bend 5 N/m:
  f_trans =    0 N/m: T1u          776.5 1/cm
  f_trans =   50 N/m: T1u          703.7 1/cm
Morse depth per bond (rough)       5.0 eV
deep-well limit A1g, Eg            771.00, 677.00 1/cm
Morse model with f_trans = 0 N/m:
  A1g, Eg fundamentals             765.80, 671.57 1/cm
  f_cis from these fundamentals    25.27 N/m
  minus f_cis put in               -0.12 N/m
Morse model with f_trans = 50 N/m:
  A1g, Eg fundamentals             766.69, 672.57 1/cm
  f_cis from these fundamentals    25.27 N/m
  minus f_cis put in               -0.12 N/m
basis shift of f_cis, 5 to 6 quanta -0.0074 N/m
checks complete
```
